WAKE POTENTIAL OF A GRAIN IN STREAMING IONS

**1. Model and result**

Premises.
- A point grain of fixed charge Q rests at the origin. For the silica grain here Q = −Ze.
- Cold, collisionless, singly charged ions (N₂⁺, mass m) of density n₀ flow along +z with uniform speed u.
- Electrons are Boltzmann distributed with temperature T_e (energy units).
- All perturbations are linear.
- M = u/c_s > 1, with c_s = √(T_e/m).

Units. Length λ = √(ε₀T_e/(n₀e²)), time 1/ω_pi with ω_pi = c_s/λ, speed c_s, potential T_e/e. Then the flow speed is M. Φ is the scaled potential, N the relative ion density perturbation, and S = Q/(en₀λ³). A factor S/(4π) in Φ means Q/(4πε₀λ) in volts. ρ is the distance from the axis.

Linear equations, with D the time derivative following the ion flow:
 D²N = ∇²Φ (continuity and momentum)
 ∇²Φ − Φ = −N − Sδ³(r − r_grain) (Poisson)

Abbreviations, for a wavenumber κ from 0 to ∞:
 ω = κ/√(1+κ²), q = ω/M, k = √(κ² − q²), p = √(1 + κ² − 1/M²)
They satisfy k = ωp.

Result. Φ = E + W for z > 0 and Φ = E for z < 0, where E is even in z and
 W(ρ,z) = −(S/2πM) ∫₀^∞ dκ [κω/(1+κ²)] J₀(kρ) sin(qz). (W)
The far wave train lies downstream, in a cone of half-angle arcsin(1/M). Close to the axis W oscillates with period 2πu/ω_pi, and for Q < 0 its first lobe is positive.

**2. Route A: poles of the dielectric function**

Work in the grain frame. Let the source grow as e^{νt}, ν → 0⁺, so D = ν + M∂_z. For a Fourier component with wavevector (k, k_z) and K² = k² + k_z²:
 N = K²Φ/(k_zM − iν)²
 K²εΦ = S, ε = 1 + 1/K² − 1/(k_zM − iν)²

For ν → 0,
 k_z²K²ε = k_z²(K² + 1) − K²/M² = (k_z² + p²)(k_z² − q²),
with p² − q² = k² + 1 − 1/M² and pq = k/M. At k_z = q put κ² = k² + q². The zero of ε gives Mq = κ/√(1+κ²) = ω. Then p = k/(Mq) = k/ω, which is the p of section 1.

Partial fractions:
 1/(K²ε) = [p²/(k_z² + p²) + q²/(k_z² − q²)]/(p² + q²)

Integrate over k_z with e^{ik_z z}.
- First term: poles at ±ip, giving πp e^{−p|z|}.
- Second term: ν shifts both poles ±q into the upper half-plane. For z < 0 close below: zero. For z > 0 close above: 2πi·q²(e^{iqz} − e^{−iqz})/(2q) = −2πq sin(qz).

With θ the unit step and the factor 1/(4π²) from the remaining transform,
 Φ = (S/4π) ∫₀^∞ k dk J₀(kρ) [p e^{−p|z|} − 2q sin(qz) θ(z)]/(p² + q²).

Change the variable to κ. From k² = κ² − κ²/(M²(1+κ²)),
 k dk = κ dκ [1 − 1/(M²(1+κ²)²)],
 p² + q² = (1+κ²)[1 − 1/(M²(1+κ²)²)].
Hence k dk/(p² + q²) = κ dκ/(1+κ²). For M > 1 the bracket is positive, so k runs once from 0 to ∞. The sine term becomes (W), and
 E = (S/4π) ∫₀^∞ dκ [κ/(1+κ²)] p e^{−p|z|} J₀(kρ).

Decay of E. Use κdκ = p dp, 1+κ² = p² + 1/M² and |J₀| ≤ 1. With p₀ = √(1 − 1/M²),
 |E| ≤ (|S|/4π) e^{−p₀|z|}/|z|.
So no wave train exists upstream.

Cone. Far from the grain J₀(kρ) contains e^{±ikρ}, so W has phases qz ± kρ. They are stationary where ρ/z = |dq/dk|. Since k = ωp and p grows with ω, dk/dω ≥ p ≥ p₀. With q = ω/M,
 0 < dq/dk ≤ 1/(Mp₀) = 1/√(M² − 1).
Equality holds at κ = 0, and dq/dk → 0 for κ → ∞. Stationary points therefore fill the cone tan θ_c = 1/√(M² − 1), that is sin θ_c = 1/M, and none lies outside it.

**3. Route B: ion oscillators struck by a passing grain**

Work in the ion frame, where D = ∂_t. The grain moves with velocity −M along z. If it is at the origin now, it was at z = Mτ a time τ ago.

For wavevector κ⃗ of length κ, Poisson's equation gives Φ_κ = (N_κ + S_κ)/(1+κ²), S_κ being the transform of the grain term. Then
 d²N_κ/dt² = −ω²(N_κ + S_κ).
Each mode is a driven oscillator of frequency ω(κ). With ions undisturbed in the remote past,
 N_κ(t) = −ω ∫₀^∞ dτ sin(ωτ) S_κ(t − τ).

Insert S_κ(t − τ) = S exp(−iκ_z Mτ), transform back, and average over the directions of κ⃗, which turns e^{iκ⃗·R⃗} into sin(κR)/(κR):
 Φ(ρ,z) = S e^{−r}/(4πr) − (S/2π²) ∫₀^∞ dκ [κ²ω/(1+κ²)] I(z),
 I(z) = ∫₀^∞ dτ sin(ωτ) sin(κR_τ)/(κR_τ), R_τ² = ρ² + (z − Mτ)².

Compare mirror points. Replacing τ by −τ in I(−z) gives
 I(z) − I(−z) = ∫_{−∞}^{∞} dτ sin(ωτ) sin(κR_τ)/(κR_τ).
The first term of Φ is even and cancels in Φ(ρ,z) − Φ(ρ,−z).

Put s = z − Mτ. The part odd in s drops out:
 I(z) − I(−z) = (1/M) sin(qz) ∫_{−∞}^{∞} ds cos(qs) sin(κR)/(κR), R² = ρ² + s².

For the last integral write the direction average with μ = κ_z/κ:
 sin(κR)/(κR) = ½ ∫_{−1}^{1} dμ e^{iκμs} J₀(κρ√(1 − μ²)).
The s-integration selects κμ = ±q, and each sign contributes half of (π/κ) J₀(ρ√(κ² − q²)). This needs q < κ, which M > 1 ensures because ω ≤ κ. So
 I(z) − I(−z) = [π/(Mκ)] J₀(kρ) sin(qz),
 Φ(ρ,z) − Φ(ρ,−z) = −(S/2πM) ∫₀^∞ dκ [κω/(1+κ²)] J₀(kρ) sin(qz) for z > 0.
This is (W), found without locating a pole of ε.

Place of the waves. The phases κR_τ ± ωτ are stationary in κ where R_τ = τ dω/dκ. Here dω/dκ = (1+κ²)^{−3/2} ≤ 1. A disturbance launched a time τ ago thus lies within a sphere of radius τ about z = Mτ. These spheres fill a downstream cone with sin θ_c = 1/M. The mirror point at −z has no stationary phase, so the wave train in the difference belongs to the downstream point.

**4. Axis, sign and forces**

Put ζ = z/M, which is ω_pi z/u in ordinary units. Split (W) by means of ∫₀^∞ κJ₀(κρ)dκ/(1+κ²) = K₀(ρ), the modified Bessel function:
 W = −(S/2πM) [K₀(ρ) sin ζ + C],
 C = ∫₀^∞ dκ [κ/(1+κ²)] [ω J₀(kρ) sin(ωζ) − J₀(κρ) sin ζ].

Bound on C. Use
- 1 − ω ≤ 1 − ω² = 1/(1+κ²),
- |ω sin(ωζ) − sin ζ| ≤ (1+ζ)(1 − ω),
- |J₀(kρ) − J₀(κρ)| ≤ ρ(κ − k) ≤ ρκ/(M²(1+κ²)).
Then |C| ≤ (1+ζ)/2 + πρ/(4M²).

K₀(ρ) grows as ln(1/ρ) for ρ → 0, while C and, at fixed z > 0, E stay bounded. In this limit the zeros and signs of Φ are those of −S sin ζ. In ordinary units the period is 2πMλ = 2πu/ω_pi, and the first peak tends to a quarter period. For Q < 0 that peak is positive.

Two equal grains, the second at (ρ,z) downstream of the first. The forces from E are opposite and cancel in the sum. The sum of the mutual forces is −Q∇W, which is not zero: the interaction is non-reciprocal.
- Downstream grain, ρ → 0: the lateral force tends to −Q² sin ζ/(2πε₀Mλρ), with ρ now in metres. It points to the axis for 0 < ζ < π. The axial force has the sign of cos ζ and drives the grain towards ζ = π/2. The positive peak attracts it.
- Upstream grain on the common axis: it feels E, whose magnitude falls with |z|. It is pushed upstream, away from its partner.

Numbers for a model flow at M = 1.5, ion mass 28.01 amu. Assumed: T_e = 3 eV, n₀ = 10⁹ cm⁻³, Z = 500, lateral offset ρ = 0.1 λ.
- λ = 407 µm, u = 4.82 km/s
- cone half-angle 41.8 degrees
- axial period for ρ → 0: 3.84 mm

Total potential E + W at this offset:

| z in periods | potential in mV |
|---|---|
| 1/4 | 4.77 |
| 3/4 | −4.07 |
| 5/4 | 3.44 |

Check of linearity at the offset, with the leading terms for ρ → 0 and ρ in metres: on a straight path past the unscreened grain an ion gains the velocity Ze²/(2πε₀ρmu) towards the axis. Behind the grain the lateral force −e∂W/∂ρ on it is Ze² sin ζ/(2πε₀Mλρ), away from the axis. With ζ = ω_pi t and Mλω_pi = u, its displacement towards the axis is therefore ξ sin ζ, where ξ = Ze²/(2πε₀ρmuω_pi). The ratio ξ/ρ is 0.0786.

**5. What each route assumes**

Both: the premises of section 1, including unbounded uniform plasma and a point grain.

Route A
- The field is stationary in the grain frame and is reached by slow switch-on. This fixes the side on which the poles lie, and so the direction of the wake.
- M > 1 enters through the one-to-one map from k to κ and through p₀ > 0.
- It yields E and W separately.

Route B
- The ions start undisturbed and the grain has moved uniformly through them ever since. Causality sits in the range τ > 0.
- The integrals over τ and κ may be interchanged, with slow switch-on as convergence factor.
- M > 1 enters through q < κ and through the spheres falling behind the grain.
- It yields the difference between mirror points, which is the non-reciprocal part itself.